# Why bulk dispersion may not reveal an inverted narrow gap: a numerical check

```python
"""Can a measured dispersion show that a narrow gap is inverted?

Result under test: for one spin block
    h = -D k^2 + (M - B k^2) sigma_z + A (kx sigma_x + ky sigma_y)
the bands of an inverted model (M B > 0) are exactly those of a normal model
with M -> -M and A^2 -> A^2 - 4 M B, whenever A^2 >= 4 M B.
For B = 0 the sign of M never enters the bands.
M: half the signed gap (meV); A: linear coupling (meV nm);
B, D: quadratic coefficients (meV nm^2); k: wave number (1/nm).
The other spin block is the time-reversed partner, conj(h(-k)).
Orbital order: electron-like E first, hole-like H second.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares

s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def block(kx, ky, M, A, B, D):
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    kx, ky = kx[..., None, None], ky[..., None, None]
    k2 = kx**2 + ky**2
    return -D * k2 * s0 + (M - B * k2) * sz + A * (kx * sx + ky * sy)


def bands(k, p):
    return np.linalg.eigvalsh(block(k, 0.0, *p))


def half_gap(k, p):
    e = bands(k, p)
    return (e[..., 1] - e[..., 0]) / 2


def both_spins(kx, ky, p, asym=0.0):
    h = np.zeros((4, 4), complex)
    h[:2, :2] = block(kx, ky, *p)
    h[2:, 2:] = block(-kx, -ky, *p).conj()
    return h + asym * np.kron(sy, sy)


# Rough typical values for a mercury telluride well about 7 nm wide
M, A, B, D = -10.0, 370.0, -700.0, -500.0
inverted = (M, A, B, D)
A_twin = np.sqrt(A**2 - 4 * M * B)
normal = (-M, A_twin, B, D)
k_grid = np.linspace(0, 0.2, 81)
k_win = 0.05
window = np.linspace(0, k_win, 51)

# Linear model: same bands, and a constant unitary that reverses M
lin_plus, lin_minus = (-M, A, 0.0, 0.0), (M, A, 0.0, 0.0)
linear_diff = np.max(abs(bands(k_grid, lin_plus) - bands(k_grid, lin_minus)))
assert linear_diff < 1e-10
U = np.kron(sx, sy)
P = np.kron(s0, sz)
T = np.kron(1j * sy, s0)  # followed by complex conjugation
for kx, ky in ((0.03, -0.07), (0.11, 0.02)):
    hp = both_spins(kx, ky, lin_plus)
    assert np.allclose(U @ hp @ U.conj().T, both_spins(kx, ky, lin_minus))
    full = both_spins(kx, ky, inverted)
    assert np.allclose(P @ both_spins(-kx, -ky, inverted) @ P, full)
    assert np.allclose(T @ both_spins(-kx, -ky, inverted).conj()
                       @ T.conj().T, full)
    assert np.allclose(U @ full @ U.conj().T,
                       both_spins(kx, ky, (-M, A, -B, D)))
assert np.allclose(U @ P @ U.conj().T, -P)
assert np.allclose(U @ T @ U.T, T)  # U T K U^-1 = T K


# Berry flux of the lower band from gauge-invariant plaquettes
def berry_flux(p):
    r = np.geomspace(1e-6, 1e4, 300)[:, None]
    phi = np.linspace(0, 2 * np.pi, 49)[:-1][None, :]
    v = np.linalg.eigh(block(r * np.cos(phi), r * np.sin(phi), *p))[1][..., 0]
    w = np.roll(v, -1, axis=1)

    def link(a, b):
        return np.sum(a.conj() * b, axis=-1)
    loop = (link(v[:-1], v[1:]) * link(v[1:], w[1:])
            * link(w[1:], w[:-1]) * link(w[:-1], v[:-1]))
    return -np.sum(np.angle(loop)) / (2 * np.pi)


for m_test in (-10.0, 10.0):
    for b_test in (-700.0, 0.0, 700.0):
        flux = berry_flux((m_test, A, b_test, 0.0))
        assert abs(flux - (np.sign(m_test) + np.sign(b_test)) / 2) < 1e-4
flux_inv, flux_nor = berry_flux(inverted), berry_flux(normal)
flux_lp, flux_lm = berry_flux(lin_plus), berry_flux(lin_minus)

# Exact twin, and its recovery by a blind fit restricted to normal order
twin_diff = np.max(abs(bands(k_grid, inverted) - bands(k_grid, normal)))
assert twin_diff < 1e-9
flip_diff = np.max(abs(bands(window, inverted)
                       - bands(window, (-M, A, B, D))))
assert flip_diff > 0.5


def fit_normal(target):
    def misfit(q):
        trial = (q[0], np.sqrt(max(q[1], 0.0)), -q[2], q[3])
        return (bands(k_grid, trial) - target).ravel()
    fit = least_squares(misfit, [14.0, 6e4, 500.0, -300.0],
                        bounds=([0, 0, 0, -5000], [200, 1e6, 5000, 5000]),
                        x_scale='jac', ftol=1e-14, xtol=1e-14, gtol=1e-14,
                        max_nfev=1000)
    return fit.x, np.max(abs(fit.fun))


fit_x, fit_err = fit_normal(bands(k_grid, inverted))
A_fit = np.sqrt(fit_x[1])
assert fit_err < 1e-3 and abs(A_fit - A_twin) < 0.1
assert abs(fit_x[0] + M) < 0.01 and abs(fit_x[2] + B) < 1.0

# Illustrative weak coupling: vertical gap least at k = 0, yet no normal twin
A_weak = 140.0
weak = (M, A_weak, B, D)
assert 2 * M * B < A_weak**2 < 4 * M * B
assert np.all(np.diff(half_gap(k_grid, weak)) > 0)
weak_err = fit_normal(bands(k_grid, weak))[1]
assert weak_err > 0.2
below_ring = (M, 100.0, B, D)
assert 100.0**2 < 2 * M * B
assert np.argmin(half_gap(k_grid, below_ring)) > 0

# Curvature of the half-gap as a function of k^2, on random models
rng = np.random.default_rng(4)
for _ in range(200):
    m, b = rng.uniform(0.4, 1.5, 2) * rng.choice([-1, 1], 2)
    a, x, dx = rng.uniform(0.4, 2.5), rng.uniform(0.2, 1.5), 1e-3
    p = (m, a, b, 0.2)
    f = half_gap(np.sqrt([x - dx, x, x + dx]), p)
    second = (f[0] - 2 * f[1] + f[2]) / dx**2
    formula = a**2 * (4 * m * b - a**2) / (4 * f[1]**3)
    assert abs(second - formula) < 1e-3 * (1 + abs(formula)) * (1 + 1 / f[1]**4)


def curvature_k2(p, k=0.05, dx=1e-5):
    f = half_gap(np.sqrt([k**2 - dx, k**2, k**2 + dx]), p)
    return (f[0] - 2 * f[1] + f[2]) / dx**2


curv_inv, curv_weak = curvature_k2(inverted), curvature_k2(weak)
assert curv_inv < 0 < curv_weak

# Band-edge mass and orbital content
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e21  # meV nm^2


def edge_mass(p, h=2e-4):
    e = bands(np.array([0.0, h]), p)[:, 1]
    return kin * h**2 / (e[1] - e[0])


mass_inv, mass_nor = edge_mass(inverted), edge_mass(normal)
mass_formula = kin / ((A**2 - 2 * M * B) / (2 * abs(M)) - D)
assert abs(mass_inv / mass_formula - 1) < 1e-3
assert abs(mass_inv / mass_nor - 1) < 1e-5


def e_weight(k, p):
    return abs(np.linalg.eigh(block(k, 0.0, *p))[1][0, 1])**2


weights = {}
for name, p in (('inv', inverted), ('nor', normal)):
    for k in (0.0, k_win):
        weights[name, k] = e_weight(k, p)
        pred = (1 + (p[0] - p[2] * k**2) / half_gap(k, p)) / 2
        assert abs(weights[name, k] - pred) < 1e-10
k_half = np.sqrt(M / B)
assert abs(e_weight(k_half, inverted) - 0.5) < 1e-10

# Hard-wall strip at zero momentum along the edge, in a sine basis
width, n_sine = 400.0, 600


def strip(p):
    m, a, b, d = p
    n = np.arange(1, n_sine + 1)
    row, col = n[:, None], n[None, :]
    odd = (row + col) % 2 == 1
    denom = np.where(odd, row**2 - col**2, 1)
    deriv = np.where(odd, 4.0 * row * col / (width * denom), 0.0)
    q2, one = np.diag((n * np.pi / width)**2), np.eye(n_sine)
    h = np.block([[m * one - (b + d) * q2, -a * deriv],
                  [a * deriv, -m * one + (b - d) * q2]])
    e, v = np.linalg.eigh(h)
    keep = abs(e) < 0.9 * abs(m)
    return e[keep], v[:, keep]


edge_e, edge_v = strip(inverted)
normal_e, _ = strip(normal)
edge_formula = -M * D / B
root = np.sqrt(A**2 - 4 * M * B * (1 - D**2 / B**2))
decay = (A - root) / (2 * np.sqrt(B**2 - D**2))
assert len(edge_e) == 2 and len(normal_e) == 0
assert np.max(abs(edge_e - edge_formula)) < 0.2  # finite width and basis
y = np.linspace(50, 110, 31)
sines = np.sin(np.outer(y, np.arange(1, n_sine + 1)) * np.pi / width)
density = np.sum((sines @ edge_v[:n_sine])**2
                 + (sines @ edge_v[n_sine:])**2, axis=1)
decay_num = -np.polyfit(y, np.log(density), 1)[0] / 2
assert abs(decay_num / decay - 1) < 0.03  # finite width and basis

# Landau levels: gap at neutrality from ladder-operator matrices
flux_area = const.hbar / const.e * 1e18  # T nm^2
mu_b = const.physical_constants['Bohr magneton in eV/T'][0] * 1e3


def neutral_gap(field, p, g=0.0):
    m, a, b, d = p
    n, inv_l2 = 60, field / flux_area
    lower = np.diag(np.sqrt(np.arange(1, n)), 1)
    k_minus = np.sqrt(2 * inv_l2) * lower
    k2, one = np.diag((2 * np.arange(n) + 1) * inv_l2), np.eye(n)
    zeeman = g * mu_b * field / 2
    levels = []
    for spin, c in ((1, a * k_minus), (-1, -a * k_minus.T)):
        h = np.block([[(m + spin * zeeman) * one - (b + d) * k2, c],
                      [c.T, -m * one + (b - d) * k2]])
        levels.append(np.linalg.eigvalsh(h))
    e = np.sort(np.concatenate(levels))
    return e[2 * n] - e[2 * n - 1]


field_cross = flux_area * M / B
gap_inv = neutral_gap(field_cross, inverted)
gap_nor = neutral_gap(field_cross, normal)
assert gap_inv < 1e-8 and gap_nor > 2 * abs(M)
assert neutral_gap(0.8 * field_cross, inverted) > 1
assert neutral_gap(1.2 * field_cross, inverted) > 1

# Neglected effects, with rough inputs
g_rough = 20.0
cross_z = []
for g in (g_rough, -g_rough):
    f = 2 * M / (2 * B / flux_area + g * mu_b / 2)
    assert neutral_gap(f, inverted, g) < 1e-8
    cross_z.append(f)
    assert min(neutral_gap(x, normal, g) for x in np.arange(1, 16)) > 19.9

asym = 2.0  # meV
e_asym = [np.array([np.linalg.eigvalsh(both_spins(k, 0, p, asym))
                    for k in window]) for p in (inverted, normal)]
asym_diff = np.max(abs(e_asym[0] - e_asym[1]))
asym_split = e_asym[0][-1, 3] - e_asym[0][-1, 2]

remote_e, remote_c = -40.0, 50.0  # meV, meV nm


def remote_shift(k, p):
    h = np.zeros((3, 3))
    h[:2, :2] = block(k, 0.0, *p).real
    h[0, 2] = h[2, 0] = remote_c * k
    h[2, 2] = remote_e
    return np.linalg.eigvalsh(h)[1] - bands(k, p)[0]


remote_inv, remote_nor = remote_shift(k_win, inverted), remote_shift(k_win, normal)
temp_use, drift = 4.0, 0.3  # K, meV/K
thermal = const.k * temp_use / const.e * 1e3
temp_loss = 2 * abs(M) / drift

print(f"Inverted well M = {M:.1f} meV, A = {A:.1f} meV nm")
print(f"Both wells B = {B:.1f}, D = {D:.1f} meV nm^2")
print(f"A^2 = {A**2:.0f}, 4MB = {4*M*B:.0f} meV^2 nm^2")
print(f"Normal twin M = {-M:.1f} meV, A = {A_twin:.2f} meV nm")
print(f"Reduction of A in twin = {100*(1-A_twin/A):.2f} percent")
print(f"A from blind normal fit = {A_fit:.2f} meV nm")
print(f"Largest twin band difference = {twin_diff:.1e} meV")
print(f"Linear model, M sign difference = {linear_diff:.1e} meV")
print(f"Window for comparisons: k up to {k_win:.3f} 1/nm")
print(f"Flip M only, A fixed: difference = {flip_diff:.2f} meV")
print(f"Largest |M| with a twin = {A**2/(4*abs(B)):.1f} meV")
for k in (0.0, 0.025, 0.05, 0.1):
    ei, en = bands(k, inverted), bands(k, normal)
    print(f"k={k:.3f} 1/nm: inv {ei[0]:.3f}, {ei[1]:.3f}; "
          f"twin {en[0]:.3f}, {en[1]:.3f} meV")
print(f"Conduction mass: inv {mass_inv:.5f}, twin {mass_nor:.5f} m_e")
print(f"E weight, k=0: inv {weights['inv', 0.0]:.3f}, "
      f"twin {weights['nor', 0.0]:.3f}")
print(f"E weight, k={k_win}: inv {weights['inv', k_win]:.3f}, "
      f"twin {weights['nor', k_win]:.3f}")
print(f"Inverted E weight is 1/2 at k = {k_half:.4f} 1/nm")
print(f"Berry flux/2pi: inv {flux_inv:.3f}, twin {abs(flux_nor):.3f}")
print(f"Linear flux/2pi: M>0 {flux_lp:.3f}, M<0 {flux_lm:.3f}")
print(f"Strip width = {width:.0f} nm; sine functions = {n_sine}")
print(f"In-gap strip states: inv {len(edge_e)}, twin {len(normal_e)}")
print(f"Edge energies = {edge_e[0]:.3f}, {edge_e[1]:.3f} meV")
print(f"Edge energy formula = {edge_formula:.3f} meV")
print(f"Edge decay length: formula {1/decay:.1f}, "
      f"strip {1/decay_num:.1f} nm")
print(f"Landau crossing field, no Zeeman = {field_cross:.2f} T")
print(f"Neutral gap there: inv {abs(gap_inv):.3f}, twin {gap_nor:.3f} meV")
print(f"Weak example A = {A_weak:.0f} meV nm; A^2 = {A_weak**2:.0f}")
print(f"2MB = {2*M*B:.0f}, 4MB = {4*M*B:.0f} meV^2 nm^2")
print(f"Weak example, least-squares normal fit: largest residual = {weak_err:.2f} meV")
print(f"Half-gap curvature in k^2 at k=0.05: well {curv_inv:.3e}")
print(f"  weak example {curv_weak:.3e} meV nm^4")
print(f"Rough asymmetry coupling = {asym:.1f} meV")
print(f"Its spin splitting at window end, inverted well = {asym_split:.2f} meV")
print(f"Its largest twin difference = {asym_diff:.3f} meV")
print(f"Rough remote level {remote_e:.0f} meV, coupling {remote_c:.0f} meV nm")
print(f"Valence shift: inv {remote_inv:.3f}, twin {remote_nor:.3f} meV")
print(f"Rough g factor magnitude = {g_rough:.0f}")
print(f"Zeeman-shifted crossing = {min(cross_z):.2f} or {max(cross_z):.2f} T")
print(f"Thermal energy at {temp_use:.0f} K = {thermal:.3f} meV")
print(f"Rough gap drift = {drift:.1f} meV/K")
print(f"Temperature rise that closes gap = {temp_loss:.0f} K")
print("checks complete")
```

It prints:

```
Inverted well M = -10.0 meV, A = 370.0 meV nm
Both wells B = -700.0, D = -500.0 meV nm^2
A^2 = 136900, 4MB = 28000 meV^2 nm^2
Normal twin M = 10.0 meV, A = 330.00 meV nm
Reduction of A in twin = 10.81 percent
A from blind normal fit = 330.00 meV nm
Largest twin band difference = 2.8e-14 meV
Linear model, M sign difference = 0.0e+00 meV
Window for comparisons: k up to 0.050 1/nm
Flip M only, A fixed: difference = 1.66 meV
Largest |M| with a twin = 48.9 meV
k=0.000 1/nm: inv -10.000, 10.000; twin -10.000, 10.000 meV
k=0.025 1/nm: inv -12.992, 13.617; twin -12.992, 13.617 meV
k=0.050 1/nm: inv -19.006, 21.506; twin -19.006, 21.506 meV
k=0.100 1/nm: inv -32.121, 42.121; twin -32.121, 42.121 meV
Conduction mass: inv 0.00573, twin 0.00573 m_e
E weight, k=0: inv 0.000, twin 1.000
E weight, k=0.05: inv 0.296, twin 0.790
Inverted E weight is 1/2 at k = 0.1195 1/nm
Berry flux/2pi: inv -1.000, twin 0.000
Linear flux/2pi: M>0 0.500, M<0 -0.500
Strip width = 400 nm; sine functions = 600
In-gap strip states: inv 2, twin 0
Edge energies = 7.138, 7.147 meV
Edge energy formula = 7.143 meV
Edge decay length: formula 51.5, strip 51.5 nm
Landau crossing field, no Zeeman = 9.40 T
Neutral gap there: inv 0.000, twin 40.000 meV
Weak example A = 140 meV nm; A^2 = 19600
2MB = 14000, 4MB = 28000 meV^2 nm^2
Weak example, least-squares normal fit: largest residual = 1.07 meV
Half-gap curvature in k^2 at k=0.05: well -4.484e+05
  weak example 3.250e+04 meV nm^4
Rough asymmetry coupling = 2.0 meV
Its spin splitting at window end, inverted well = 3.65 meV
Its largest twin difference = 0.216 meV
Rough remote level -40 meV, coupling 50 meV nm
Valence shift: inv 0.207, twin 0.062 meV
Rough g factor magnitude = 20
Zeeman-shifted crossing = 7.39 or 12.92 T
Thermal energy at 4 K = 0.345 meV
Rough gap drift = 0.3 meV/K
Temperature rise that closes gap = 67 K
checks complete
```
